# Why Hot Tests Can Overestimate Life When Two Failure Mechanisms Compete: verification in Python

```python
"""Competing thermally activated failure mechanisms and Arrhenius extrapolation.

Result under test: if the first of several independent mechanisms kills a device,
the apparent activation energy d ln(life)/dx, x = 1/(kB T), is the average of the
mechanism energies weighted by their shares of the failure rate at that life.
It falls on cooling, so a line fitted to hot tests overestimates colder life.

Symbols: tau_i = time at which mechanism i ALONE fails a fraction F of devices,
tau_i = tau_i(hot) * exp(E_i * (x - x_hot)); b_i = Weibull shape;
life t solves sum_i (t / tau_i)**b_i = 1. Energies in eV, x in 1/eV, times in h.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq

KB = const.k / const.e
HOURS_PER_YEAR = const.Julian_year / const.hour
rng = np.random.default_rng(12345)


def inv_kt(celsius):
    return 1.0 / (KB * (celsius + const.zero_Celsius))


# Illustrative parameters: intrinsic wear-out, then defect-related breakdown.
# They imply Arrhenius prefactors that differ by a factor of about 1e7. If defects
# are instead local thinning that shares the intrinsic prefactor, the
# overestimate can vanish.
energy = np.array([0.9, 0.3])
shape = np.array([5.0, 0.7])
tau_hot = np.array([100.0, 2000.0])
F = 0.01
H_F = -np.log1p(-F)
test_c = np.array([200.0, 225.0, 250.0])
use_c = 85.0
x_hot, x_use, x_test = inv_kt(250.0), inv_kt(use_c), inv_kt(test_c)
log_hot = np.log(tau_hot)
ones = np.ones(2)


def log_tau(x, E=energy, lh=log_hot):
    return lh + E * (x - x_hot)


def log_life(x, E=energy, lh=log_hot, b=shape):
    lt = log_tau(x, E, lh)
    low = lt.min() - np.log(len(E)) / b.min() - 0.01
    return brentq(lambda y: np.exp(b * (y - lt)).sum() - 1.0,
                  low, lt.min() + 0.01, xtol=1e-13, rtol=1e-15)


def hazard_terms(x, E=energy, lh=log_hot, b=shape):
    return np.exp(b * (log_life(x, E, lh, b) - log_tau(x, E, lh)))


def rate_shares(x, b=shape):
    r = b * hazard_terms(x, b=b)
    return r / r.sum()


def apparent_energy(x, b=shape):
    return rate_shares(x, b) @ energy


def curvature(x, b=shape):
    terms = hazard_terms(x, b=b)
    dev = energy - apparent_energy(x, b)
    return -(b**2 * terms * dev**2).sum() / (b * terms).sum()


def line_fit(log_times, xs=x_test, x_target=x_use, weights=None):
    """Slope of the fitted Arrhenius line and its log life at x_target."""
    return np.polyfit(xs - x_target, log_times, 1, w=weights)


def slope_fd(f, x, h=0.01):
    return (f(x + h) - f(x - h)) / (2 * h)


# Both derivative formulas against finite differences of the solved life
for b in (shape, ones):
    for c in (250.0, 200.0, 150.0, 120.0, 85.0):
        x, h = inv_kt(c), 0.01
        f = lambda z: log_life(z, b=b)
        second = (f(x + h) - 2 * f(x) + f(x - h)) / h**2
        assert abs(slope_fd(f, x) - apparent_energy(x, b)) < 1e-4
        assert abs(second - curvature(x, b)) < 2e-4
        if b is ones:
            w = rate_shares(x, b)
            assert abs(second + w[0] * w[1] * (energy[0] - energy[1])**2) < 2e-4

# Simulated devices: failed fraction at the life, and who causes failures there
x_mid = inv_kt(150.0)


def simulate(x, size):
    scale = np.exp(log_tau(x)) / H_F**(1 / shape)
    return [scale[i] * rng.standard_exponential(size)**(1 / shape[i])
            for i in range(2)]


t_a, t_b = simulate(x_mid, 4_000_000)
first = np.minimum(t_a, t_b)
life_mid = np.exp(log_life(x_mid))
sim_fraction = np.mean(first < life_mid)
near = np.abs(first / life_mid - 1) < 0.1
sim_share = np.mean((t_b < t_a)[near])
assert abs(sim_fraction - F) < 2.5e-4
assert abs(sim_share - rate_shares(x_mid)[1]) < 0.02  # counting noise and window
del t_a, t_b, first, near

# Tangent extrapolation error: direct, as an integral, and for constant rates
x0 = inv_kt(225.0)
direct = log_life(x0) + apparent_energy(x0) * (x_use - x0) - log_life(x_use)
integral = quad(lambda z: apparent_energy(x0) - apparent_energy(z), x0, x_use)[0]
assert direct > 0 and abs(direct - integral) < 1e-5
e_const = apparent_energy(x0, ones)
const_direct = np.exp(log_life(x0, b=ones) + e_const * (x_use - x0)
                      - log_life(x_use, b=ones))
const_formula = rate_shares(x0, ones) @ np.exp((e_const - energy) * (x_use - x0))
assert abs(const_direct / const_formula - 1) < 1e-8

# Fitted lines for random mechanisms, test temperatures and fitting weights
excess = []
for _ in range(300):
    m = rng.integers(2, 5)
    E, b = rng.uniform(0.2, 1.2, m), rng.uniform(0.5, 6.0, m)
    lh = rng.uniform(3.0, 9.0, m)
    cold = rng.uniform(150, 200)
    xs = inv_kt(np.linspace(cold, cold + rng.uniform(20, 100), rng.integers(3, 7)))
    target = inv_kt(rng.uniform(25, 125))
    ys = np.array([log_life(z, E, lh, b) for z in xs])
    fit = line_fit(ys, xs, target, rng.uniform(0.3, 3.0, len(xs)))
    excess.append(fit[1] - log_life(target, E, lh, b))
assert min(excess) > -1e-7 and max(excess) > 1.0

# Main example
y_test = np.array([log_life(z) for z in x_test])
y_use = log_life(x_use)
fit_slope, fit_use = line_fit(y_test)
over = np.exp(fit_use - y_use)
residual = np.max(np.abs(y_test - (fit_use + fit_slope * (x_test - x_use))))
cross_c = brentq(lambda c: rate_shares(inv_kt(c))[1] - 0.5, use_c, 250.0)
assert over > 1

# Constant-rate version of the same case
y_const = np.array([log_life(z, b=ones) for z in x_test])
const_slope, const_use = line_fit(y_const)
const_life = np.exp(log_life(x_use, b=ones))

# Control: equal energies remove the error
same = np.array([0.9, 0.9])
y_same = np.array([log_life(z, E=same) for z in x_test])
control = np.exp(line_fit(y_same)[1] - log_life(x_use, E=same))
assert abs(control - 1) < 1e-7

# Contrast: two steps that must happen in sequence, so times add
sequence = lambda z: np.log(np.exp(log_tau(z)).sum())
seq_ratio = np.exp(line_fit(np.array([sequence(z) for z in x_test]))[1]
                   - sequence(x_use))
seq_e_hot, seq_e_use = slope_fd(sequence, x_hot), slope_fd(sequence, x_use)
assert seq_ratio < 1 and seq_e_use > seq_e_hot

# Sampling scatter: campaigns with n devices per test temperature
n, campaigns = 2000, 1000
order = int(F * n) - 1
logs = []
for z in x_test:
    t = np.minimum(*simulate(z, (campaigns, n)))
    logs.append(np.log(np.partition(t, order, axis=1)[:, order]))
sim_use = line_fit(np.array(logs))[1]
se = np.array([np.sqrt(F * (1 - F) / n)
               / ((1 - F) * H_F * (shape * hazard_terms(z)).sum()) for z in x_test])
dx = x_test - x_test.mean()
coef = 1 / 3 + (x_use - x_test.mean()) * dx / (dx**2).sum()
se_use = np.sqrt((coef**2 * se**2).sum())
# the large-sample formula is approximate with only twenty failures
assert abs(sim_use.std() / se_use - 1) < 0.15
assert residual < se.min()
frac_over = np.mean(sim_use > y_use)

# Defects confined to a fraction p of devices, same early failure rate
p = 0.005


def log_life_sub(x):
    lt = log_tau(x)

    def g(y):
        h1 = H_F * np.exp(shape[0] * (y - lt[0]))
        inner = H_F / p * np.exp(shape[1] * (y - lt[1]))
        return h1 - np.log1p(p * np.expm1(-inner)) - H_F
    return brentq(g, lt.min() - 5, lt[0] + 1, xtol=1e-13, rtol=1e-15)


sub_over = np.exp(line_fit(np.array([log_life_sub(z) for z in x_test]))[1]
                  - log_life_sub(x_use))
sub_e175 = slope_fd(log_life_sub, inv_kt(175.0))
sub_e_use = slope_fd(log_life_sub, x_use)
assert sub_e_use > sub_e175 + 0.01 and sub_over < over / 5

# Any dependence between mechanisms: life lies between these bounds


def dependence_bounds(x):
    lt = log_tau(x)
    total = lambda y: (-np.expm1(-H_F * np.exp(shape * (y - lt)))).sum() - F
    return np.exp(brentq(total, lt.min() - 3, lt.min() + 0.01)), np.exp(lt.min())


bounds_mid, bounds_use = dependence_bounds(x_mid), dependence_bounds(x_use)
assert bounds_mid[0] < life_mid < bounds_mid[1]
dep_over = np.exp(line_fit(np.array([log_tau(z).min() for z in x_test]))[1]
                  - log_tau(x_use).min())
assert dep_over > 1

# Other neglected effects
alt = {}
for e2 in (0.2, 0.4):
    E = np.array([energy[0], e2])
    ys = np.array([log_life(z, E=E) for z in x_test])
    y_alt = log_life(x_use, E=E)
    alt[e2] = (np.exp(y_alt), np.exp(line_fit(ys)[1] - y_alt))
oven_error = 2.0
y_oven = y_test.copy()
y_oven[2] = log_life(inv_kt(250.0 + oven_error))
oven_factor = np.exp(line_fit(y_oven)[1] - fit_use)
power = 2
pref = lambda c: -power * np.log(c + const.zero_Celsius)
pref_factor = np.exp(line_fit(pref(test_c))[1] - pref(use_c))
thick_nm, field, gamma, drift = 7.0, 6.0, 2.5, 1.0e-3
field_shift = drift * (250.0 - use_c) / (thick_nm * 1e-7) / 1e6
barrier, mass_ratio, f_si = 3.1, 0.42, field * 1e8
fn_pre = const.e**2 * f_si**2 / (8 * np.pi * const.h * barrier * mass_ratio)
fn_exp = (4 * np.sqrt(2 * mass_ratio * const.m_e) * (barrier * const.e)**1.5
          / (3 * const.hbar * const.e * f_si))
j_fn = fn_pre * np.exp(-fn_exp) / 1e4
gate_v = field * thick_nm * 0.1

print(f"Oxide {thick_nm:.0f} nm, field {field:.0f} MV/cm, oxide voltage {gate_v:.1f} V")
print(f"Failed fraction defining life: {100*F:.0f} %")
for name, e, b, t in zip(("Intrinsic", "Defect"), energy, shape, tau_hot):
    print(f"{name}: E {e:.1f} eV, shape {b:.1f}, life alone at 250 C {t:.0f} h")
print("T(C) 1/kT(1/eV) intrinsic(h) defect(h) life(h) X1 X2 defect share E_app(eV)")
for c in (250.0, 225.0, 200.0, 150.0, 125.0, use_c):
    x = inv_kt(c)
    ta, tb = np.exp(log_tau(x))
    xa, xb = hazard_terms(x)
    print(f"{c:.0f} {x:.3f} {ta:.4g} {tb:.4g} {np.exp(log_life(x)):.4g} "
          f"{xa:.3g} {xb:.3g} {rate_shares(x)[1]:.3f} {apparent_energy(x):.3f}")
print(f"Equal failure-rate shares at {cross_c:.1f} C")
print(f"Fitted energy, tests at 200, 225, 250 C: {fit_slope:.3f} eV")
print(f"Line's life at {use_c:.0f} C: {np.exp(fit_use):.3g} h "
      f"= {np.exp(fit_use)/HOURS_PER_YEAR:.1f} years")
print(f"Model life at {use_c:.0f} C: {np.exp(y_use):.3g} h "
      f"= {np.exp(y_use)/HOURS_PER_YEAR:.2f} years")
print(f"Overestimate factor: {over:.1f}")
print(f"Tangent at 225 C, overestimate factor: {np.exp(direct):.1f}")
print(f"Largest misfit of line to test lives: {100*residual:.2f} %")
print("Constant rates (both shapes 1), same lives alone:")
for c in (250.0, 225.0, 200.0, use_c):
    x = inv_kt(c)
    print(f"  {c:.0f} C: life {np.exp(log_life(x, b=ones)):.4g} h, defect share "
          f"{rate_shares(x, ones)[1]:.3f}, E_app {apparent_energy(x, ones):.3f} eV")
print(f"  fitted energy {const_slope:.3f} eV, fitted-line overestimate "
      f"{np.exp(const_use)/const_life:.1f}")
print(f"  tangent at 225 C, overestimate factor {const_direct:.1f}")
print(f"Simulated failed fraction at 150 C life: {100*sim_fraction:.3f} %")
print(f"Simulated defect share near that life: {sim_share:.3f}")
print(f"Random mechanism sets tested: {len(excess)}, "
      f"underestimates: {sum(v < -1e-7 for v in excess)}")
print(f"Equal energies (0.9 eV), line/model life: {control:.4f}")
print(f"Sequential steps: line/model life {seq_ratio:.3g}, "
      f"E_app {seq_e_hot:.3f} eV at 250 C, {seq_e_use:.3f} eV at 85 C")
print(f"Campaigns: {campaigns}, devices per temperature: {n}")
print(f"Sampling error of test life: {100*se.min():.1f} to {100*se.max():.1f} %")
print(f"One-sigma factor on extrapolated life: {np.exp(sim_use.std()):.2f}")
print(f"Campaigns that overestimate life: {100*frac_over:.1f} %")
print("Neglected effects:")
for e2, (t, r) in alt.items():
    print(f"  defect energy {e2:.1f} eV: life at 85 C {t:.3g} h, overestimate {r:.1f}")
print(f"  250 C oven {oven_error:.0f} K too hot: line's life times {oven_factor:.2f}")
print(f"  rate prefactor T^{power}, one mechanism: overestimate {pref_factor:.2f}")
print(f"  voltage drift {1e3*drift:.0f} mV/K: field shift {field_shift:.2f} MV/cm, "
      f"life factor {np.exp(gamma*field_shift):.2f}")
print(f"    with field acceleration {gamma:.1f} per MV/cm (natural log)")
print(f"  zero-temperature tunnel current {j_fn:.1e} A/cm2, heating {j_fn*gate_v:.1e} W/cm2")
print(f"    with barrier {barrier:.1f} eV, mass {mass_ratio:.2f} electron masses")
print(f"  any dependence: life at 150 C {bounds_mid[0]:.0f} to {bounds_mid[1]:.0f} h")
print(f"  any dependence: life at 85 C {bounds_use[0]:.0f} to {bounds_use[1]:.0f} h")
print(f"  full positive dependence: overestimate {dep_over:.1f}")
print(f"  defects in {100*p:.1f} % of devices only: line/model life {sub_over:.2f}")
print(f"    E_app {sub_e175:.3f} eV at 175 C, {sub_e_use:.3f} eV at 85 C")
print("all good")
```

Output:

```
Oxide 7 nm, field 6 MV/cm, oxide voltage 4.2 V
Failed fraction defining life: 1 %
Intrinsic: E 0.9 eV, shape 5.0, life alone at 250 C 100 h
Defect: E 0.3 eV, shape 0.7, life alone at 250 C 2000 h
T(C) 1/kT(1/eV) intrinsic(h) defect(h) life(h) X1 X2 defect share E_app(eV)
250 22.182 100 2000 97.46 0.879 0.121 0.019 0.889
225 23.295 272.3 2793 261.1 0.81 0.19 0.032 0.881
200 24.526 824.6 4041 765.1 0.688 0.312 0.060 0.864
150 27.424 1.119e+04 9639 7651 0.149 0.851 0.444 0.634
125 29.146 5.273e+04 1.616e+04 1.61e+04 0.00265 0.997 0.981 0.311
85 32.401 9.871e+05 4.29e+04 4.29e+04 1.55e-07 1 1.000 0.300
Equal failure-rate shares at 147.9 C
Fitted energy, tests at 200, 225, 250 C: 0.879 eV
Line's life at 85 C: 7.78e+05 h = 88.7 years
Model life at 85 C: 4.29e+04 h = 4.89 years
Overestimate factor: 18.1
Tangent at 225 C, overestimate factor: 18.5
Largest misfit of line to test lives: 0.45 %
Constant rates (both shapes 1), same lives alone:
  250 C: life 95.24 h, defect share 0.048, E_app 0.871 eV
  225 C: life 248.1 h, defect share 0.089, E_app 0.847 eV
  200 C: life 684.8 h, defect share 0.169, E_app 0.798 eV
  85 C: life 4.112e+04 h, defect share 0.958, E_app 0.325 eV
  fitted energy 0.841 eV, fitted-line overestimate 12.6
  tangent at 225 C, overestimate factor 13.5
Simulated failed fraction at 150 C life: 1.005 %
Simulated defect share near that life: 0.441
Random mechanism sets tested: 300, underestimates: 0
Equal energies (0.9 eV), line/model life: 1.0000
Sequential steps: line/model life 0.0791, E_app 0.329 eV at 250 C, 0.875 eV at 85 C
Campaigns: 1000, devices per temperature: 2000
Sampling error of test life: 5.0 to 6.1 %
One-sigma factor on extrapolated life: 1.37
Campaigns that overestimate life: 100.0 %
Neglected effects:
  defect energy 0.2 eV: life at 85 C 1.54e+04 h, overestimate 47.1
  defect energy 0.4 eV: life at 85 C 1.19e+05 h, overestimate 6.9
  250 C oven 2 K too hot: line's life times 1.30
  rate prefactor T^2, one mechanism: overestimate 1.13
  voltage drift 1 mV/K: field shift 0.24 MV/cm, life factor 1.80
    with field acceleration 2.5 per MV/cm (natural log)
  zero-temperature tunnel current 1.4e-10 A/cm2, heating 5.8e-10 W/cm2
    with barrier 3.1 eV, mass 0.42 electron masses
  any dependence: life at 150 C 7644 to 9639 h
  any dependence: life at 85 C 42902 to 42902 h
  full positive dependence: overestimate 23.0
  defects in 0.5 % of devices only: line/model life 0.98
    E_app 0.878 eV at 175 C, 0.900 eV at 85 C
all good
```
